# Dielectric relaxation time of one ohm-centimetre silicon: a program that tests the result

```python
"""
Result under test: a small, smooth excess of majority-carrier charge in uniform
silicon decays as exp(-t/tau_d), with tau_d = eps_r * eps_0 * resistivity.
Symbols: n0 equilibrium carrier density, u = (n - n0)/n0 relative excess,
k ripple wavenumber, D diffusion coefficient, tau_m momentum relaxation time.
The decay is measured by solving continuity, drift-diffusion and Poisson
equations on a grid; corrections for diffusion, amplitude and inertia are
tested as well. SI units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

q, kB, hbar, m_e = const.e, const.k, const.hbar, const.m_e

# Inputs; material values other than eps_r and resistivity are rough typical ones
eps_r = 11.7
resistivity = 1.0e-2            # ohm m, equal to 1 ohm cm
temperature = 300.0             # K
mob_n, mob_p = 0.1350, 0.0450   # m^2/Vs
wavelength = 2.0e-6             # m
ripple = 0.01                   # relative amplitude
v_sat = 1.0e5                   # m/s
E_break = 3.0e7                 # V/m
n_intrinsic = 1.0e16            # m^-3
m_long, m_trans, m_dos = 0.92, 0.19, 1.08   # in electron masses
T_warm, mob_power = 350.0, 2.3

eps = eps_r * const.epsilon_0
tau_d = eps * resistivity
n0 = 1 / (q * mob_n * resistivity)
D = mob_n * kB * temperature / q
k = 2 * np.pi / wavelength
L_D = np.sqrt(D * tau_d)

# Periodic grid with spectral derivatives
N = 64
x = np.arange(N) * wavelength / N
ik = 1j * k * np.arange(N // 2 + 1)
ik[-1] = 0
inv_ik = np.zeros_like(ik)
inv_ik[1:-1] = 1 / ik[1:-1]


def derivative(f):
    return np.fft.irfft(ik * np.fft.rfft(f), N)


def poisson_field(u, sign, density):
    charge = sign * q * density * u
    return np.fft.irfft(inv_ik * np.fft.rfft(charge / eps), N)


def evolve(sign, mobility, diffusion, amplitude, t_end):
    """Relative excess on the grid at t_end, from the full nonlinear equations."""
    density = 1 / (q * mobility * resistivity)

    def rhs(t, u):
        field = poisson_field(u, sign, density)
        flux = sign * mobility * (1 + u) * field - diffusion * derivative(u)
        return -derivative(flux)

    sol = solve_ivp(rhs, (0, t_end), amplitude * np.cos(k * x),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def measured_time(u, amplitude, t_end):
    first_mode = 2 * np.mean(u * np.cos(k * x))
    return t_end / np.log(amplitude / first_mode)


t_run = 1.0e-12
# Tolerance 1e-3: nonlinear terms of relative order ripple^2 are present
time_n = measured_time(evolve(-1, mob_n, 0.0, ripple, t_run), ripple, t_run)
time_p = measured_time(evolve(+1, mob_p, 0.0, ripple, t_run), ripple, t_run)
assert abs(time_n / tau_d - 1) < 1e-3
assert abs(time_p / tau_d - 1) < 1e-3

# Diffusion adds D k^2 to the decay rate
time_diff = measured_time(evolve(-1, mob_n, D, ripple, t_run), ripple, t_run)
tau_k = tau_d / (1 + (k * L_D) ** 2)
assert abs(time_diff / tau_k - 1) < 1e-3
assert abs(time_diff / tau_d - 1) > 1e-2


# Finite amplitude: at the crest u/(1+u) decays exponentially
def crest_formula(u_start, t):
    w = u_start / (1 + u_start) * np.exp(-t / tau_d)
    return w / (1 - w)


crest_left = {}
for start in (ripple, 0.5):
    crest = evolve(-1, mob_n, 0.0, start, tau_d)[0]
    assert abs(crest / crest_formula(start, tau_d) - 1) < 1e-5
    crest_left[start] = crest / start

# Conductivity mass from the average inverse-mass tensor of six valleys
inverse_mass = np.zeros((3, 3))
for axis in (0, 0, 1, 1, 2, 2):
    masses = np.full(3, m_trans)
    masses[axis] = m_long
    inverse_mass += np.diag(1 / masses) / 6
assert np.allclose(inverse_mass, inverse_mass[0, 0] * np.eye(3))
m_cond = 1 / inverse_mass[0, 0]
assert abs(m_cond - 3 / (1 / m_long + 2 / m_trans)) < 1e-12
tau_m = m_cond * m_e * mob_n / q

# Inertia: integrate charge, divergence of current, and area; times in ps
td, tm = tau_d * 1e12, tau_m * 1e12


def inertial_rhs(t, y):
    charge, div_current, area = y
    return [-div_current, (charge / td - div_current) / tm, charge]


def reaches_1_over_e(t, y):
    return y[0] - np.exp(-1)


sol = solve_ivp(inertial_rhs, (0, 40), [1.0, 0.0, 0.0], method="DOP853",
                rtol=1e-10, atol=1e-13, events=reaches_1_over_e)
t_e_inertia = sol.t_events[0][0]
area_inertia = sol.y[2, -1]
assert 4 * tm / td < 1
root = np.sqrt(1 - 4 * tm / td)
s_fast, s_slow = (1 + root) / (2 * tm), (1 - root) / (2 * tm)


def inertial_formula(t):
    return (s_fast * np.exp(-s_slow * t)
            - s_slow * np.exp(-s_fast * t)) / (s_fast - s_slow)


t_e_formula = brentq(lambda t: inertial_formula(t) - np.exp(-1), 0, 10)
assert abs(t_e_inertia - t_e_formula) < 1e-6
assert abs(area_inertia / td - 1) < 1e-6

# Peak field of the ripple: grid solution against q*dn/(eps*k)
E_peak = q * ripple * n0 / (eps * k)
E_grid = np.max(np.abs(poisson_field(ripple * np.cos(k * x), -1, n0)))
assert abs(E_grid / E_peak - 1) < 1e-9
drift_ratio = mob_n * E_peak / v_sat
mobility_loss = 1 - 1 / np.sqrt(1 + drift_ratio ** 2)

# Effective density of states: integral over the band against closed form
kT = kB * temperature
dos_factor = (2 * m_dos * m_e * kT / hbar**2) ** 1.5 / (2 * np.pi**2)
N_c = dos_factor * quad(lambda e: np.sqrt(e) * np.exp(-e), 0, np.inf)[0]
N_c_closed = 2 * (m_dos * m_e * kT / (2 * np.pi * hbar**2)) ** 1.5
assert abs(N_c / N_c_closed - 1) < 1e-6

hole_share = (n_intrinsic / n0) ** 2 * mob_p / mob_n
warm_factor = (T_warm / temperature) ** mob_power

print(f"relative permittivity: {eps_r}")
print(f"vacuum permittivity: {const.epsilon_0:.4e} F/m")
print(f"permittivity of silicon: {eps:.4e} F/m")
print(f"resistivity: {resistivity*100:.2f} ohm cm = {resistivity:.4f} ohm m")
print(f"dielectric relaxation time: {tau_d:.4e} s = {td:.3f} ps")
for t in (1, 3, 5):
    print(f"charge left, inertia neglected, after {t} ps: {100*np.exp(-t/td):.2f} %")
print(f"temperature: {temperature:.0f} K")
print(f"electron mobility (rough): {mob_n*1e4:.0f} cm2/Vs")
print(f"hole mobility in p-type test (rough): {mob_p*1e4:.0f} cm2/Vs")
print(f"electron density n0: {n0*1e-6:.3e} cm^-3")
print(f"ripple: amplitude {100*ripple:.0f} % of n0, wavelength {wavelength*1e6:.1f} um")
print(f"grid decay time, electrons, no diffusion: {time_n*1e12:.4f} ps")
print(f"grid decay time, holes, no diffusion: {time_p*1e12:.4f} ps")
print(f"diffusion coefficient: {D*1e4:.1f} cm2/s")
print(f"Debye length: {L_D*1e9:.1f} nm")
print(f"(k L_D)^2: {(k*L_D)**2:.4f}")
print(f"decay time with diffusion, formula: {tau_k*1e12:.4f} ps")
print(f"decay time with diffusion, grid: {time_diff*1e12:.4f} ps")
print(f"small-signal fraction left at tau_d: {np.exp(-1):.4f}")
print(f"crest fraction left at tau_d, 1 % start: {crest_left[ripple]:.4f}")
print(f"crest fraction left at tau_d, 50 % start: {crest_left[0.5]:.4f}")
print(f"valley masses (rough): long. {m_long}, transv. {m_trans} m_e")
print(f"conductivity mass: {m_cond:.3f} m_e")
print(f"momentum relaxation time, assumed equal for all electrons: {tm:.3f} ps")
print(f"ratio tau_m/tau_d: {tm/td:.3f}")
print(f"inertial decay rates: {s_fast:.3f} and {s_slow:.3f} per ps")
print(f"late decay time with inertia: {1/s_slow:.3f} ps")
print(f"1/e time with inertia, current from zero: {t_e_inertia:.3f} ps")
print(f"area under decay with inertia, current from zero: {area_inertia:.4f} ps")
print(f"peak field of ripple: {E_peak*1e-5:.3f} kV/cm")
print(f"saturation velocity (rough): {v_sat*100:.1e} cm/s")
print(f"mobility loss at peak field, assuming velocity-field exponent two: {100*mobility_loss:.3f} %")
print(f"breakdown field (rough): {E_break*1e-5:.0f} kV/cm")
print(f"peak field / breakdown field: {E_peak/E_break:.1e}")
print(f"density-of-states mass (rough): {m_dos} m_e")
print(f"effective density of states: {N_c*1e-6:.2e} cm^-3")
print(f"degeneracy measure n0/N_c: {n0/N_c:.1e}")
print(f"intrinsic density (rough): {n_intrinsic*1e-6:.0e} cm^-3")
print(f"hole / electron conductivity: {hole_share:.1e}")
print(f"mobility power of 1/T (rough): {mob_power}")
print(f"resistivity at {T_warm:.0f} K: {resistivity*100*warm_factor:.2f} ohm cm")
print(f"relaxation time at {T_warm:.0f} K: {td*warm_factor:.2f} ps")
print("finished without a failed check")
```

Running it gives:

```
relative permittivity: 11.7
vacuum permittivity: 8.8542e-12 F/m
permittivity of silicon: 1.0359e-10 F/m
resistivity: 1.00 ohm cm = 0.0100 ohm m
dielectric relaxation time: 1.0359e-12 s = 1.036 ps
charge left, inertia neglected, after 1 ps: 38.09 %
charge left, inertia neglected, after 3 ps: 5.52 %
charge left, inertia neglected, after 5 ps: 0.80 %
temperature: 300 K
electron mobility (rough): 1350 cm2/Vs
hole mobility in p-type test (rough): 450 cm2/Vs
electron density n0: 4.623e+15 cm^-3
ripple: amplitude 1 % of n0, wavelength 2.0 um
grid decay time, electrons, no diffusion: 1.0359 ps
grid decay time, holes, no diffusion: 1.0359 ps
diffusion coefficient: 34.9 cm2/s
Debye length: 60.1 nm
(k L_D)^2: 0.0357
decay time with diffusion, formula: 1.0002 ps
decay time with diffusion, grid: 1.0002 ps
small-signal fraction left at tau_d: 0.3679
crest fraction left at tau_d, 1 % start: 0.3656
crest fraction left at tau_d, 50 % start: 0.2795
valley masses (rough): long. 0.92, transv. 0.19 m_e
conductivity mass: 0.258 m_e
momentum relaxation time, assumed equal for all electrons: 0.198 ps
ratio tau_m/tau_d: 0.191
inertial decay rates: 3.743 and 1.301 per ps
late decay time with inertia: 0.769 ps
1/e time with inertia, current from zero: 1.078 ps
area under decay with inertia, current from zero: 1.0359 ps
peak field of ripple: 0.228 kV/cm
saturation velocity (rough): 1.0e+07 cm/s
mobility loss at peak field, assuming velocity-field exponent two: 0.047 %
breakdown field (rough): 300 kV/cm
peak field / breakdown field: 7.6e-04
density-of-states mass (rough): 1.08 m_e
effective density of states: 2.82e+19 cm^-3
degeneracy measure n0/N_c: 1.6e-04
intrinsic density (rough): 1e+10 cm^-3
hole / electron conductivity: 1.6e-12
mobility power of 1/T (rough): 2.3
resistivity at 350 K: 1.43 ohm cm
relaxation time at 350 K: 1.48 ps
finished without a failed check
```
